# Gaussian Barrier Patches and the Bias of Square-Root Photoemission Thresholds

Light absorbed in a metal gate can lift electrons over the barrier between the metal and its oxide. The number collected per incident photon, the yield, rises roughly as the square of the excess photon energy. The barrier is therefore read by plotting the square root of the yield against photon energy and extending a straight line to zero. A real interface has patches with different barriers, all emitting into the same current. The plot may still look straight, and the question is which barrier its intercept gives.

## The yield of one patch

The algebra uses atomic units, with \(\hbar=e=m_e=1\). Let \(E\) be the photon energy and \(\Phi\) the barrier top above the metal's Fermi level, at the applied oxide field. Let \(W\) be the energy of an excited electron in its motion normal to the interface, also measured from the Fermi level.

Take a cold metal with a constant excitation probability. Excited electrons then have total energies up to \(E\). At a given \(W\) the transverse energy runs from 0 to \(E-W\), and the density of transverse states is constant in two dimensions. The supply is thus proportional to \(E-W\). If every electron with \(W>\Phi\) escapes,

\[
Y_\Phi=2A\int_\Phi^E(E-W)\,dW=A(E-\Phi)^2,\qquad E>\Phi, \tag{1}
\]

and \(Y_\Phi=0\) for \(E\le\Phi\). The amplitude \(A\) contains absorption and escape factors, and is taken as independent of \(E\) until that assumption is examined below. If the electron is lighter in the oxide than in the metal and keeps its transverse momentum, escape also depends on the transverse energy. This reduces the yield by a constant factor, which \(A\) absorbs, and the square law remains.

## The Gaussian average

Let the patches be wide compared with the distance from the metal to the barrier top, so that each emits over its own barrier and the currents add. Let them share the same \(A\). (If \(A\) varies from patch to patch, the averages below are weighted by area times \(A\).) Write

\[
\Phi=\Phi_0+\delta,\qquad x=E-\Phi_0,\qquad u=x/\sigma,
\]

where \(\delta\) is Gaussian with mean zero and standard deviation \(\sigma\). Let \(n(t)=e^{-t^2/2}/\sqrt{2\pi}\), and let \(N(u)\) be its integral from \(-\infty\) to \(u\). Patches with \(\delta<x\) emit. With \(\delta=\sigma t\),

\[
M(x)\equiv\frac{Y}{A}=\sigma^2\int_{-\infty}^{u}(u-t)^2n(t)\,dt. \tag{2}
\]

Since \(n'(t)=-t\,n(t)\), the first moment up to \(u\) is \(-n(u)\), and integration by parts gives \(N(u)-u\,n(u)\) for the second. Expanding the square,

\[
M=\sigma^2\left[u^2N+2un+N-un\right]
=(x^2+\sigma^2)N(u)+x\sigma\,n(u). \tag{3}
\]

Well above threshold nearly all patches emit. If the integral in (2) ran over all \(t\), it would give \(x^2+\sigma^2\), because the cross term averages to zero. The part wrongly included is, with \(t=u+s\),

\[
x^2+\sigma^2-M=\sigma^2\int_0^\infty s^2n(u+s)\,ds
\le\sigma^2n(u)\int_0^\infty s^2e^{-us}ds=\frac{2\sigma^2n(u)}{u^3}. \tag{4}
\]

The inequality, for \(u>0\), uses \(n(u+s)=n(u)e^{-us}e^{-s^2/2}\). Hence

\[
Y\simeq A(x^2+\sigma^2),\qquad u\gg1, \tag{5}
\]

with an exponentially small error. The variance adds a constant to the yield because low patches gain more from the square than high patches lose.

Near threshold the picture differs. At \(x=0\), equation (3) gives \(M=\sigma^2/2\): half the patches still emit. Far below, the same integral as in (4), with \(u\) replaced by \(|u|\), gives \(M\simeq2\sigma^2n(u)/|u|^3\), a tail due to the lowest patches. This form is approached slowly: the exact \(M\) is 0.62 of it at \(u=-3\) and 0.94 of it at \(u=-10\). The constant in (5) belongs to the region above the tail.

## Why the intercept moves down

Let \(f=\sqrt M\). Differentiating the average of \((x-\delta)^2\) over emitting patches gives no boundary term, since the integrand vanishes at \(\delta=x\). Thus

\[
M'=2(xN+\sigma n),\qquad M=\tfrac12xM'+\sigma^2N, \tag{6}
\]

where the second relation is a regrouping of (3). The tangent to \(f\) crosses zero at

\[
x_t=x-\frac{f}{f'}=x-\frac{2M}{M'}
=-\frac{\sigma^2N(u)}{xN(u)+\sigma n(u)}. \tag{7}
\]

The denominator is the excess energy averaged over all patches, with non-emitting patches counted as zero. It is positive, so \(x_t<0\). At \(x=0\) the tangent misses the mean barrier by \(\sigma\sqrt{\pi/2}\). For \(u\gg1\), \(x_t\simeq-\sigma^2/x\).

This limit has a simple reading. From (5),

\[
f\simeq x+\frac{\sigma^2}{2x},\qquad f'\simeq1-\frac{\sigma^2}{2x^2}. \tag{8}
\]

The curve lies above the line \(f=x\) and is also less steep. Each fact adds \(\sigma^2/2x\) to the tangent's ordinate at \(x=0\), and together they give \(\sigma^2/x\). The bias falls only as \(1/x\), while the curvature, \(f''\simeq\sigma^2/x^3\), falls much faster. A plot can therefore look straight while its intercept is wrong.

The sign does not need a Gaussian. Let \(\delta\) have any distribution with zero mean, finite variance and more than one value, and let \(r=\max(x-\delta,0)\). Then \(M=\langle r^2\rangle\) and \(M'=2\langle r\rangle\). Wherever \(r>0\), \(r-x=-\delta\), so

\[
M-\tfrac12xM'=\langle r(r-x)\rangle=-\langle r\delta\rangle
=-\tfrac12\langle(r-r')(\delta-\delta')\rangle>0. \tag{9}
\]

Primes inside the last average denote an independent second patch; the equality holds because \(\langle\delta\rangle=0\). A higher barrier never gives a larger \(r\), so no pair contributes with the wrong sign. If some patches emit, some pairs contribute strictly. It follows that \(f-xf'=(M-xM'/2)/f>0\).

## From tangents to a fitted line

Take two energies \(x_1<x_2\) with non-zero yield. The chord through them has the ordinate at \(x=0\)

\[
b_{12}=\frac{x_2f_1-x_1f_2}{x_2-x_1}. \tag{10}
\]

If \(x_1\) and \(x_2\) have the same sign, then \((f/x)'=(xf'-f)/x^2<0\) gives \(f_1/x_1>f_2/x_2\). Multiplication by \(x_1x_2>0\) shows that \(b_{12}>0\). If \(x_1\le0\le x_2\), neither term in the numerator is negative and at least one is positive. The chord's slope is positive because \(f'=\langle r\rangle/f>0\). Each chord therefore crosses zero below the mean barrier.

A least-squares line \(b+sx\) with weights \(w_i>0\) inherits this sign. Let \(S_k=\sum_iw_ix_i^k\). The normal equations give

\[
b=\frac{S_2\sum_iw_if_i-S_1\sum_iw_ix_if_i}{S_0S_2-S_1^2}. \tag{11}
\]

Write each product of sums as a double sum, and average it with the same sum after exchanging \(i\) and \(j\). The numerator becomes

\[
\sum_{ij}w_iw_jx_j(x_j-x_i)f_i
=\tfrac12\sum_{ij}w_iw_j(x_j-x_i)(x_jf_i-x_if_j),
\]

and the denominator becomes \(\tfrac12\sum_{ij}w_iw_j(x_i-x_j)^2\). With (10),

\[
b=\frac{\sum_{i<j}w_iw_j(x_i-x_j)^2\,b_{ij}}{\sum_{i<j}w_iw_j(x_i-x_j)^2}. \tag{12}
\]

The same exchange shows that \(s\) is the average of the chord slopes with the same weights. Thus \(b>0\), \(s>0\), and the intercept \(-b/s\) is negative. Within the model (1), with noiseless data, the fitted barrier is too low for any choice of emitting energies and positive weights.

For the size of the shift, take equal weights and use (8). The chord of \(x\) has zero ordinate and unit slope. The chord of \(1/x\) has ordinate

\[
\frac{x_2/x_1-x_1/x_2}{x_2-x_1}=\frac{x_2^2-x_1^2}{x_1x_2(x_2-x_1)}=\frac1{x_1}+\frac1{x_2}.
\]

Since the slope differs from 1 at order \(\sigma^2\), it alters the intercept first at order \(\sigma^4\). Hence

\[
\Delta\Phi=-\frac{\sigma^2}{2}\left\langle\frac1{x_i}+\frac1{x_j}\right\rangle+O(\sigma^4), \tag{13}
\]

where the brackets denote the pair average with weights \((x_i-x_j)^2\). This requires all points to lie well above threshold.

## A parabola instead of a line

Equation (5) suggests fitting the yield itself:

\[
Y=p_2E^2+p_1E+p_0,\qquad
\Phi_0=-\frac{p_1}{2p_2},\qquad
\sigma^2=\frac{p_0}{p_2}-\Phi_0^2. \tag{14}
\]

These relations follow by expanding \(A[(E-\Phi_0)^2+\sigma^2]\). The constant shifts the parabola upwards without moving its vertex. A constant background \(B\) does the same, adding \(B/A\) to the apparent variance, so the offset alone does not prove that patches exist.

## Temperature and transmission add variances

At temperature \(T\), the sharp supply \(E-W\) is replaced by an integral over transverse energy of the Fermi occupation \(f_F\) of the initial states:

\[
\int_{W-E}^{\infty}f_F(\eta)\,d\eta
=\int_{-\infty}^{\infty}[-f_F'(\tau)]\max(E-W+\tau,0)\,d\tau. \tag{15}
\]

This follows from writing \(f_F(\eta)\) as the integral of \(-f_F'\) from \(\eta\) upwards and exchanging the integrations. The sharp supply is thus averaged over an energy \(\tau\) with an even distribution, of variance

\[
\sigma_T^2=4\int_0^\infty\frac{\tau\,d\tau}{e^{\tau/kT}+1}=\frac{\pi^2(kT)^2}{3}. \tag{16}
\]

Quantum transmission acts similarly when its rise is confined to a narrow range around the barrier top. If it rises there from 0 to 1 as \(D(W-\Phi)\), its derivative \(D'(q)\) is a distribution of effective barriers \(\Phi+q\). Let \(q\) have mean \(\bar q\) and variance \(\sigma_D^2\). For independent \(\delta\), \(\tau\) and \(q\), and well above threshold,

\[
M\simeq\langle(x-\delta-q+\tau)^2\rangle
=(x-\bar q)^2+\sigma^2+\sigma_T^2+\sigma_D^2. \tag{17}
\]

To estimate \(\sigma_D^2\), take a field force \(F\), relative optical permittivity \(\varepsilon\) and oxide mass \(m\). Relative to the barrier without field or image force, the potential is \(V=-Fz-1/(4\varepsilon z)\). Setting \(V'=0\) gives

\[
z_0=\frac1{2\sqrt{\varepsilon F}},\qquad V(z_0)=-\sqrt{F/\varepsilon},\qquad
\omega^2=\frac{|V''(z_0)|}{m}=\frac{4\varepsilon^{1/2}F^{3/2}}{m}. \tag{18}
\]

At an energy \(v\) below a parabolic top, the action \(\int\sqrt{2m(V-W)}\,dz\) between the turning points, with \(V\) and \(W\) measured from the same zero, is half the area of an ellipse, \(\pi v/\omega\). The uniform semiclassical transmission, continued above the top, is \(D(q)=[1+e^{-2\pi q/\omega}]^{-1}\). Direct solution of the wave equation for an inverted parabola agreed within 0.001 at \(q/\omega=-0.3\) and \(0.2\). This \(D\) has the shape of a Fermi edge with \(kT\) replaced by \(\omega/2\pi\), so (16) gives \(\sigma_D^2\simeq\omega^2/12\).

## An aluminium gate on silicon dioxide

Take rough values for aluminium on SiO\(_2\): a zero-field mean barrier of 3.2 eV, \(\varepsilon=2.1\), \(m=0.5\) and 300 K. The field is 1 MV/cm across 50 nm of oxide. The patch spread \(\sigma=0.15\) eV is chosen to represent a strongly non-uniform interface.

By (18) the barrier falls by 0.2619 eV, to \(\Phi_0=2.9381\) eV, with its top 1.309 nm from the metal. Eleven equally spaced photon energies from 3.5 to 4.5 eV give \(x\) from 0.5619 to 1.5619 eV. The lowest point has \(u=3.75\), where the deficit (4) is \(2.2\times10^{-7}\) eV\(^2\). Yields divided by \(A\) rise from 0.3157 to 0.3382 eV\(^2\) at 3.5 eV, and from 2.4394 to 2.4619 eV\(^2\) at 4.5 eV. Both increases are \(\sigma^2=0.0225\) eV\(^2\).

The end points alone show the bias. Their square roots are 0.5816 and 1.5690 eV, so the slope is 0.9874 and the chord crosses zero at

\[
x=0.5619-\frac{0.5816}{0.9874}=-0.027\ \text{eV}.
\]

For all eleven points the pair average in (13) is 2.1666 eV\(^{-1}\), and

\[
\Delta\Phi\simeq-\tfrac12(0.0225)(2.1666)=-0.0244\ \text{eV}.
\]

The full fit gives \(-0.0243\) eV, or about \(-24\) meV, and an apparent barrier of 2.9139 eV. The parabola returns 2.9381 eV and an offset of 0.0225 eV\(^2\), as (14) requires.

For the other broadenings, (16) gives 0.00220 eV\(^2\). The parabolic top, with \(\omega=0.1526\) eV, gives 0.00194 eV\(^2\). Uniform semiclassical transmission through the full image-force barrier gives 0.00197 eV\(^2\) and \(\bar q=0.0014\) eV; the variance moves by up to 0.00002 eV\(^2\) with the energy range over which it is taken. The total variance is 0.0267 eV\(^2\). Direct integration over patches, thermal supply and transmission gives a square-root shift of \(-0.0274\) eV, the same as a fit to (17). A parabola fitted to that yield has an offset of 0.0267 eV\(^2\). Read as patches alone, this would give \(\sigma=0.163\) eV instead of 0.15 eV.

These combined figures hold for the semiclassical transmission, which is almost 1 soon after the barrier top is passed. They omit the reflection of electrons above the top, caused by the rapid change of potential near the metal. Take a free-electron metal of mass 1 with its band bottom 11.7 eV below the Fermi level, and cut off the image potential there, 0.0115 nm from the image plane. Let the mass change at that point, with \(\psi\) and \(\psi'/m\) continuous. A wave solution for motion normal to the interface then gives a transmission that still rises from about 0.83 to 0.93 between 0.3 and 1.5 eV above the top. Such a slow rise acts partly as a drift of the amplitude, and a variance alone does not describe it. With the same patches and a cold metal, replacing the semiclassical transmission by this one changes the fitted shift from about \(-0.025\) to about \(+0.016\) eV. Both the size and the direction of the change depend on how the interface is modelled: with an oxide mass of 1 instead of 0.5, the fitted shift is about \(-0.04\) eV, although the transmission again rises slowly, from 0.855 to 0.903 between 0.3 and 1.5 eV above the top. In that case it is about 0.97 at 0.05 eV above the top and falls before the slow rise begins. With mass 0.5, ending the image potential at 0.1 nm and stepping down to the band bottom gives about \(+0.03\) eV. The shift also depends on the transmission close to the top, so the slow rise alone does not fix its sign. Reflection can therefore matter as much as the patches, and its effect cannot be predicted without a model of the interface.

## The bias after extrapolation to zero field

Barriers measured at several fields can be plotted against \(\sqrt F\), since (18) predicts a straight line. With the photon window and \(\sigma\) held fixed, and patches as the sole broadening, the apparent barriers at 0.5, 1.0, 1.5 and 2.0 MV/cm are 2.9880, 2.9139, 2.8566 and 2.8082 eV. Their line extrapolates to 3.168 eV, which is 0.032 eV below the true mean.

The zero-field error exceeds the error at 1 MV/cm for a reason contained in (13). A stronger field lowers \(\Phi_0\), raises each \(x_i\), and reduces the bias. The apparent barrier therefore falls less steeply than the true one, and the line carries the larger low-field bias on to zero field. The reduced slope also gives an apparent permittivity of 2.23 instead of 2.1, an error of 6 per cent relative to the input. These figures depend on \(\sigma\) being the same at every field. For the 100 nm pattern treated in the last section, a spread fixed at the metal grows at the barrier top as the field pulls the top inwards. With \(\sigma=0.15\) eV at 1 MV/cm the line then gives 3.172 eV and a permittivity of 2.16.

## When the amplitude is not constant

Suppose \(A\) is multiplied by \(1+\kappa(x-x_m)\), where \(x_m\) is the middle of the window. For a single sharp barrier,

\[
f\simeq x+\tfrac12\kappa x(x-x_m). \tag{19}
\]

The term linear in \(x\) has no ordinate at \(x=0\). The chord of \(x^2\) has ordinate \((x_2x_1^2-x_1x_2^2)/(x_2-x_1)=-x_1x_2\), so to first order in \(\kappa\)

\[
\Delta\Phi_\kappa=+\tfrac12\kappa\langle x_ix_j\rangle. \tag{20}
\]

A rise of 10 per cent per eV gives \(+0.051\) eV here, twice the patch bias and of opposite sign. With patches included, the fitted shift is \(+0.027\) eV for this rise and \(-0.082\) eV for an equal fall. The guaranteed sign is thus lost when \(A\) rises fast enough with energy, in this example by more than about 5 per cent per eV.

The parabola is more sensitive still. Put \(y=x-x_m\). The yield is \((1+\kappa y)[(y+x_m)^2+\sigma^2]\), which contains \(\kappa y^3\). On a symmetric set of points, a least-squares parabola replaces \(y^3\) by \(cy\), with \(c=\sum y^4/\sum y^2\). The fitted coefficients of \(y^2\) and \(y\) are then \(1+2\kappa x_m\) and \(2x_m+\kappa(x_m^2+\sigma^2+c)\). The vertex moves by

\[
\Delta\Phi_{\rm par}=\frac{\kappa(3x_m^2-\sigma^2-c)}{2(1+2\kappa x_m)}. \tag{21}
\]

With \(x_m=1.0619\) eV and \(c=0.178\) eV\(^2\) for the eleven points, the shift is \(0.131\) eV. The offset becomes 0.0825 eV\(^2\), nearly four times the true variance. The parabola removes the patch bias when the amplitude is constant and all points lie well above threshold; it does not repair a poorly normalised spectrum.

## Reading a real interface

The barrier, permittivity and field are in the usual range for this system, but \(\sigma=0.15\) eV is large for a well-prepared interface. With \(\sigma=0.05\) eV and the same window, (13) gives a bias of only about \(-0.003\) eV. In real devices, optical interference, absorption, reflection of electrons at the interface and scattering in the oxide can make \(A\) depend on energy. By (20), a drift of 10 per cent per eV would then matter much more than the patches. Energy-dependent scattering and the metal's detailed band structure are represented here only through such a smooth drift.

The patch size also matters. A potential pattern of period \(L\) on the metal obeys \(\phi''=k^2\phi\) across the oxide, with \(k=2\pi/L\). If the far electrode is uniform, at distance \(d\),

\[
\frac{\phi(z_0)}{\phi(0)}=\frac{\sinh[k(d-z_0)]}{\sinh(kd)}. \tag{22}
\]

For \(L=100\) nm and \(d=50\) nm the ratio is 0.921. The spread of 0.15 eV at the barrier top then needs about 0.163 eV at the metal. When \(L\) falls to about \(2\pi z_0\), here 8 nm, less than half of the pattern's amplitude is left at the top. For still finer patterns little of the spread at the metal survives at the barrier top. The main values of this example, apart from those for reflection above the barrier top, are collected in the numerical output below.

## Numbers as computed

```
zero-field mean barrier: 3.20 eV
patch standard deviation: 0.15 eV
patch variance: 0.0225 eV^2
oxide field: 1.0 MV/cm
optical permittivity, relative: 2.1
oxide electron mass, relative: 0.5
temperature: 300 K
oxide thickness: 50 nm
photon window: 3.5 to 4.5 eV, 11 points
image-force lowering: 0.2619 eV
distance of barrier top: 1.309 nm
mean barrier at field: 2.9381 eV
lowest x: 0.5619 eV
highest x: 1.5619 eV
lowest x / sigma: 3.75
photon 3.5 eV: sharp yield 0.3157, patch average 0.3382 eV^2
photon 4.0 eV: sharp yield 1.1275, patch average 1.1500 eV^2
photon 4.5 eV: sharp yield 2.4394, patch average 2.4619 eV^2
tail deficit at lowest x: 2.19e-07 eV^2
pair mean of 1/xi + 1/xj: 2.1666 1/eV
leading-order shift: -0.0244 eV
fitted square-root shift: -0.0243 eV
apparent barrier at field: 2.9139 eV
parabola vertex barrier: 2.9381 eV
parabola offset: 0.02250 eV^2
thermal energy kT: 0.02585 eV
thermal variance: 0.00220 eV^2
barrier-top quantum omega: 0.1526 eV
parabolic-top variance: 0.00194 eV^2
WKB transmission variance: 0.00197 eV^2
WKB transmission mean shift: 0.00137 eV
total variance: 0.02667 eV^2
square-root shift, all broadenings: -0.0274 eV
same shift from total variance: -0.0274 eV
parabola vertex shift, all broadenings: 0.00143 eV
parabola offset, all broadenings: 0.02669 eV^2
amplitude drift: 0.10 1/eV
first-order drift shift: 0.0514 eV
patch fit shift, rising amplitude: 0.0269 eV
patch fit shift, falling amplitude: -0.0816 eV
parabola vertex shift, rising amplitude: 0.1312 eV
parabola offset, rising amplitude: 0.0825 eV^2
patch pattern period: 100 nm
patch amplitude left at barrier top: 0.921
apparent barrier at 0.5 MV/cm: 2.9880 eV
apparent barrier at 1.0 MV/cm: 2.9139 eV
apparent barrier at 1.5 MV/cm: 2.8566 eV
apparent barrier at 2.0 MV/cm: 2.8082 eV
barrier extrapolated to zero field: 3.1679 eV
zero-field bias: -0.0321 eV
apparent relative permittivity: 2.227
```
